\section*{Adsorbate density at a masked ultraviolet edge}

\subsection*{What I want to show}

A surface is exposed to a dilute organometallic vapour. Ultraviolet light is projected onto it through a distant mask, so one region is lit and its neighbour is dark, while vapour reaches both equally. I want the density of intact adsorbed molecules on the line between the two regions. I treat a model adsorbate and take no property from a particular compound.

I put the edge at $x=0$, with light at $x<0$ and darkness at $x>0$. The edge is straight and conditions do not vary along it, so one coordinate is enough. For now both regions extend without limit; the finite width of a lit strip comes later.

My symbols are:
\begin{itemize}
\item $n(x)$: intact, mobile adsorbed molecules per unit area.
\item $F$: molecules adsorbed per unit area and time, the same on both sides.
\item $k_i$ and $k_o$: total first-order loss rates in light and darkness, both positive. Each total includes desorption, and $k_i$ also includes photolysis. I take $k_i>k_o$.
\item $D$: surface diffusion coefficient, the same on both sides.
\end{itemize}

A photolysed molecule leaves the count $n$. I assume that its fragments change neither $F$, $D$ nor the loss rates. Low coverage enters as three statements: occupied sites do not reduce $F$, loss is proportional to $n$, and $D$ does not depend on $n$.

Far from the edge, arrival balances local loss. The plateau densities are therefore
\begin{equation}
N_i=\frac{F}{k_i},\qquad N_o=\frac{F}{k_o}.
\label{plateaus}
\end{equation}
The claim is that the steady density at the edge is
\begin{equation}
n_b=\sqrt{N_iN_o}=\frac{F}{\sqrt{k_ik_o}}.
\label{claim}
\end{equation}

I derive this twice. The first route solves a diffusion equation on each side and joins the solutions. The second follows individual molecules and counts their hopping paths, with no differential equation.

\subsection*{Route 1: join two diffusion profiles}

The diffusive flux in the $+x$ direction is $-D\,dn/dx$. In the steady state, arrival, loss and diffusion balance in every small interval:
\begin{equation}
D\frac{d^2n}{dx^2}-k_i n+F=0\quad(x<0),\qquad
D\frac{d^2n}{dx^2}-k_o n+F=0\quad(x>0).
\label{balance}
\end{equation}
I define a diffusion length for each side,
\begin{equation}
L_i=\sqrt{\frac{D}{k_i}},\qquad L_o=\sqrt{\frac{D}{k_o}}.
\label{lengths}
\end{equation}
On the lit side the general solution is $N_i$ plus a combination of $e^{x/L_i}$ and $e^{-x/L_i}$. The second exponential diverges as $x\to-\infty$, so its coefficient must vanish. The same argument on the dark side removes $e^{x/L_o}$. Calling the still unknown edge density $n_b$, I have
\begin{equation}
n(x)=N_i+(n_b-N_i)e^{x/L_i}\quad(x\le0),
\label{light}
\end{equation}
\begin{equation}
n(x)=N_o-(N_o-n_b)e^{-x/L_o}\quad(x\ge0).
\label{dark}
\end{equation}
This form already makes $n$ continuous at the edge. One condition remains. I integrate the balance over a narrow interval containing $x=0$. Arrival and loss in the interval vanish with its width, because $F$ and $kn$ are finite and no extra source or sink lies on the line. The diffusive flux must therefore be the same on both sides. With a common $D$ the slopes agree:
\begin{equation}
\frac{n_b-N_i}{L_i}=\frac{N_o-n_b}{L_o}.
\label{slopes}
\end{equation}
Since $1/L$ is proportional to $\sqrt{k}$, this is
\begin{equation}
\sqrt{k_i}\,(n_b-N_i)=\sqrt{k_o}\,(N_o-n_b).
\label{rootbalance}
\end{equation}
I collect the terms in $n_b$ and insert the plateau densities:
\begin{equation}
n_b\left(\sqrt{k_i}+\sqrt{k_o}\right)
=F\left(\frac{1}{\sqrt{k_i}}+\frac{1}{\sqrt{k_o}}\right)
=F\,\frac{\sqrt{k_i}+\sqrt{k_o}}{\sqrt{k_ik_o}}.
\label{collect}
\end{equation}
The common sum is positive and cancels, which leaves
\begin{equation}
n_b=\frac{F}{\sqrt{k_ik_o}}=\sqrt{N_iN_o}.
\label{result1}
\end{equation}

The diffusion coefficient has dropped out of the edge density, although it sets the width of the transition. It also sets the supply across the edge. Let $J$ be the number of molecules passing from darkness into light per unit edge length and time. From the slope on the dark side,
\begin{equation}
J=D\frac{N_o-n_b}{L_o}=F(L_o-L_i).
\label{crossing}
\end{equation}
The last step uses $N_o=FL_o^2/D$ and $n_b=FL_iL_o/D$. Since $L_o>L_i$, the net flow is into the light.

\subsection*{Route 2: count hopping paths}

I now start again with molecules on a row of sites $x_j=j\ell$, where $j$ is an integer. At each tick of duration $\tau$ a molecule hops one site left or right with probability $1/2$ each. To describe surface diffusion I let $\ell$ and $\tau$ go to zero at fixed
\begin{equation}
D=\frac{\ell^2}{2\tau}.
\label{hopD}
\end{equation}
The edge is site 0. Each hop uses a bond between two neighbouring sites, and each bond lies wholly in light or wholly in darkness. A molecule survives a hop on a lit bond with probability $\alpha=e^{-k_i\tau}$, and a hop on a dark bond with probability $\beta=e^{-k_o\tau}$.

\paragraph{From density to lifetime.}
At every tick, $F\ell\tau$ molecules per unit edge length arrive at each site. The molecules now on site 0 arrived $m$ ticks ago, for some $m=0,1,2,\ldots$, at some site $j$, and then reached site 0 without being lost. I must sum over $m$, over $j$, and over all paths from $j$ to 0.

Take one such path and reverse it. The reversed path runs from 0 to $j$ over the same bonds. It has the same hopping probability, $2^{-m}$, and the same survival factors. The sum over all paths of $m$ hops that end at 0 therefore equals the sum over all paths of $m$ hops that start at 0. This second sum is the probability $S_m$ that a molecule starting at the edge survives $m$ hops. Dividing the number on site 0 by the site width $\ell$ gives
\begin{equation}
n_b=F\,\tau\sum_{m=0}^{\infty}S_m.
\label{lifetime}
\end{equation}
As $\tau\to0$, the sum multiplied by $\tau$ becomes the mean lifetime of a molecule that starts at the edge. What is left is to find this lifetime.

\paragraph{Returns to the edge.}
I first ignore loss. A return to site 0 needs equally many hops left and right, so it takes an even number of hops. The probability of being at 0 after $2s$ hops, and its generating function, are
\begin{equation}
u_s=\frac{1}{4^s}\binom{2s}{s},\qquad
U(z)=\sum_{s=0}^{\infty}u_sz^s=\frac{1}{\sqrt{1-z}}\quad(0\le z<1).
\label{returns}
\end{equation}
Let $f_s$ be the probability that the first return happens after $2s$ hops. For $s\ge1$, being at 0 means that a first return has happened at some stage $r\le s$, followed by a path back to 0 in the remaining hops. Hence $u_s=\sum_{r=1}^{s}f_ru_{s-r}$. Multiplying by $z^s$ and summing gives $U(z)-1=f(z)U(z)$, so that
\begin{equation}
f(z)=\sum_{s=1}^{\infty}f_sz^s=1-\sqrt{1-z}.
\label{first}
\end{equation}
Let $q_s=1-\sum_{r=1}^{s}f_r$ be the probability of no return within $2s$ hops, with $q_0=1$. Its generating function is
\begin{equation}
Q(z)=\sum_{s=0}^{\infty}q_sz^s=\frac{1-f(z)}{1-z}=\frac{1}{\sqrt{1-z}}.
\label{noreturn}
\end{equation}

\paragraph{Put the losses back.}
Between two successive visits to site 0 a molecule cannot change sides. A loop of $2s$ hops is therefore entirely lit, with survival factor $a^s$, or entirely dark, with survival factor $b^s$, where
\begin{equation}
a=\alpha^2=e^{-2k_i\tau},\qquad b=\beta^2=e^{-2k_o\tau}.
\label{ab}
\end{equation}
By mirror symmetry of the hopping, half the probability belongs to each side. One loop of any length contributes $[f(a)+f(b)]/2$. This is less than 1, so I can sum over any number of successive loops:
\begin{equation}
\sum_{r=0}^{\infty}\left[\frac{f(a)+f(b)}{2}\right]^r
=\frac{2}{\sqrt{1-a}+\sqrt{1-b}}.
\label{loops}
\end{equation}

After its last visit to 0 the path may stop at once, which contributes 1. Otherwise it makes $2s\ge2$ further hops on one side without returning. The two possibilities together contribute
\begin{equation}
1+\frac{Q(a)-1}{2}+\frac{Q(b)-1}{2}
=\frac{\sqrt{1-a}+\sqrt{1-b}}{2\sqrt{(1-a)(1-b)}}.
\label{tail}
\end{equation}
Every path with an even number of hops is a unique sequence of loops followed by one such final part. The product of the two factors is therefore the sum over all even path lengths:
\begin{equation}
G=\sum_{s=0}^{\infty}S_{2s}=\frac{1}{\sqrt{(1-a)(1-b)}}.
\label{G}
\end{equation}
The sum $\sqrt{1-a}+\sqrt{1-b}$ has cancelled, and a product of one lit and one dark factor remains. This is where the geometric mean appears in the path count.

\paragraph{Odd lengths and the continuum limit.}
An additional hop cannot increase survival, so $S_{2s}\ge S_{2s+1}\ge S_{2s+2}$. Since $S_0=1$, summing over $s$ shows that the odd terms add up to a value between $G-1$ and $G$. Therefore
\begin{equation}
2\tau G-\tau\le\tau\sum_{m=0}^{\infty}S_m\le2\tau G.
\label{squeeze}
\end{equation}
The two bounds differ by $\tau$ and meet as $\tau\to0$. In that limit $1-a$ approaches $2k_i\tau$ and $1-b$ approaches $2k_o\tau$, in the sense that each ratio tends to 1. Hence
\begin{equation}
n_b=F\lim_{\tau\to0}\frac{2\tau}{\sqrt{(1-e^{-2k_i\tau})(1-e^{-2k_o\tau})}}
=\frac{F}{\sqrt{k_ik_o}}=\sqrt{N_iN_o}.
\label{result2}
\end{equation}
The hop length never entered the count of survival times. That is why $D$ is absent from the answer on this route.

\subsection*{What each route assumes}

Both routes use a steady state, uniform arrival, first-order loss with a constant rate on each side, a straight sharp edge, and no other edge. Both also need unbiased motion with the same mobility in light and darkness. They use these premises in different places.

\paragraph{Route 1.}
This route assumes a continuum density, a flux $-D\,dn/dx$, a bounded profile, and continuity of density and flux at the edge. The equal diffusion coefficients enter at the slope condition. To see what they do, I let the coefficients be $D_i$ and $D_o$ while keeping both continuity conditions. Flux balance becomes
\begin{equation}
\sqrt{D_ik_i}\,(n_b-N_i)=\sqrt{D_ok_o}\,(N_o-n_b),
\label{unequal}
\end{equation}
and its solution is
\begin{equation}
n_b=\sqrt{N_iN_o}\;
\frac{\sqrt{D_ik_o}+\sqrt{D_ok_i}}{\sqrt{D_ik_i}+\sqrt{D_ok_o}}.
\label{unequalresult}
\end{equation}
The numerator minus the denominator is $(\sqrt{D_o}-\sqrt{D_i})(\sqrt{k_i}-\sqrt{k_o})$. For unequal loss rates, the geometric mean thus requires $D_i=D_o$ within this extended model. Heating of the lit side that changes $D$ there would break the result, even if arrival stayed uniform.

\paragraph{Route 2.}
This route assumes independent molecules, hops without memory, and equal probabilities for left and right. Reversing a path uses the equality of forward and backward hopping on each bond. Splitting the loops equally between the sides uses the mirror symmetry of the hopping. The tick is the same everywhere, and this together with the common hop length gives the common $D$. Flux matching is not a separate premise, because paths that cross the edge are counted directly.

The path picture also tells me how long to wait. Suppose the whole surface has reached the dark plateau $N_o$ when the light is switched on. The excess over the final profile is then at most $N_o-N_i$ anywhere. By path reversal, the excess at the edge after time $t$ is an average of the initial excess, weighted by survival. Survival is at most $e^{-k_ot}$, so
\begin{equation}
0\le\frac{n(0,t)-n_b}{n_b}\le\left(\rho-\frac{1}{\rho}\right)e^{-k_ot},
\qquad \rho=\sqrt{\frac{k_i}{k_o}}.
\label{wait}
\end{equation}
The slower, dark loss rate controls this bound.

\subsection*{How far is far from the other edge?}

I now give the lit region a finite width $w$ and keep wide dark regions on both sides. The lit profile is symmetric about the middle of the strip. Its departure from $N_i$ is therefore a hyperbolic cosine of the distance from the middle, divided by $L_i$. At either edge this multiplies the lit-side slope of the slope condition by
\begin{equation}
T=\tanh\frac{w}{2L_i}.
\label{T}
\end{equation}
The balance is now $\rho T(n_b-N_i)=N_o-n_b$, from which
\begin{equation}
\frac{n_b}{\sqrt{N_iN_o}}=\frac{\rho+T}{1+\rho T}
=1+\frac{(\rho-1)(1-T)}{1+\rho T}.
\label{strip}
\end{equation}
For $w\gg L_i$, $T$ tends to 1 and the geometric mean returns. For $w\ll L_i/\rho$, $\rho T$ is small and the edge density is close to $N_o$: such a narrow strip barely depletes the layer.

\subsection*{Numbers for a model edge}

I assume an adsorbing flux of 0.02 nm$^{-2}$\,s$^{-1}$, loss rates of 4 s$^{-1}$ in light and 0.25 s$^{-1}$ in darkness, and a diffusion coefficient of 40000 nm$^2$\,s$^{-1}$. I also assume 10 adsorption sites per nm$^2$. All the values below belong to this model.

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Unit\\
\hline
Lit plateau $N_i$ & 0.00500 & nm$^{-2}$\\
Edge density $n_b$ & 0.0200 & nm$^{-2}$\\
Dark plateau $N_o$ & 0.0800 & nm$^{-2}$\\
Lit diffusion length $L_i$ & 100 & nm\\
Dark diffusion length $L_o$ & 400 & nm\\
Flow into light $J$ & 6 & nm$^{-1}$\,s$^{-1}$
\end{tabular}
\end{center}

The highest density is the dark plateau, which fills 0.800 \% of the sites. For a lit strip 600 nm wide, the finite width raises the edge density by 0.298 \% above the geometric mean. If the light is switched on over a full dark plateau, the bound on the remaining excess at a single edge falls to 1\,\% of $n_b$ after 23.7 s.

Two consequences matter when I read a contamination profile across a single edge. First, the arithmetic mean of the plateaus is not at the optical edge. Setting the dark profile equal to $(N_i+N_o)/2$ gives
\begin{equation}
x_{1/2}=L_o\ln\frac{2\rho}{1+\rho},
\label{half}
\end{equation}
which is 188 nm inside the dark region here. If I took the half-height point as the optical edge, I would misplace it by that distance.

Second, the photolytic deposit is uneven if photolysis has a uniform rate per adsorbed molecule throughout the light and a fixed share of the fragments stays where it forms, while the rest leaves the surface. The deposition rate is then proportional to $n$. Just inside the edge it exceeds its value on the lit plateau by the factor
\begin{equation}
\frac{n_b}{N_i}=\sqrt{\frac{k_i}{k_o}}=\rho,
\label{deposit}
\end{equation}
which is 4 in this model. Molecules supplied from the dark side build a ridge along the lit side of the edge, and the ridge decays into the strip over the length $L_i$.